# Kanzaki forces, the elastic dipole and the 1/V supercell image energy: test program

```python
# Kanzaki lattice statics of a point defect (Hartree atomic units).
# Phi: host force constants, u: relaxed displacements, F = Phi u: Kanzaki forces,
# P_ij = sum F_i R_j: elastic dipole, C, S = C^-1: elastic tensors, K_ik(n) = C_ijkl n_j n_l,
# h(n) = (Pn).K^-1(n)(Pn), V: supercell volume, n = c rhat + sqrt(1-c^2) z(phi), z normal to rhat.
# Under test, to leading order in 1/r and 1/V: dE/d(strain) = -P with P symmetric;
#   far field u = (8 pi^2 r^2)^-1 d/dc oint K^-1 P n dphi at c = 0;
#   pair energy W = (8 pi^2 r^3)^-1 d2/dc2 oint h dphi at c = 0;
#   fixed cell E_V - E_inf = A/V, A = <h>/2 + (V/2) sum' W (spherical order)
#   = -(1/2)[regularised sum of h over G != 0 minus its integral];
#   stress-free cell: extra -P:S:P/(2V), volume change tr(S:P).
# Model: fcc nearest-neighbour Morse crystal, solute with longer and deeper bonds.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.special import gamma

meV = 1e3 * pc['Hartree energy in eV'][0]
GPa = pc['Hartree energy'][0] / pc['Bohr radius'][0]**3 / 1e9
a, D0, alpha, ratio, delta = 7.0, 0.010, 1.0, 1.5, 0.25
d, k, Omega = a / np.sqrt(2), 2 * D0 * alpha**2, a**3 / 4
Aint = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
Afcc = Aint * a / 2
offs = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, -1, 0], [0, 1, -1], [1, 0, -1]])
bonds = offs @ Afcc
I3, Z3, AX = np.eye(3), np.zeros((3, 3)), (1, 2, 3)
uniform = np.full((6, 2), delta)
rng = np.random.default_rng(1)

def cubic_C(c11, c12, c44):
    C = c12 * np.einsum('ij,kl->ijkl', I3, I3) + c44 * (
        np.einsum('ik,jl->ijkl', I3, I3) + np.einsum('il,jk->ijkl', I3, I3))
    for i in range(3):
        C[i, i, i, i] = c11
    return C

def green(shape, off, vec):
    f = [np.fft.fftfreq(shape[0])[:, None, None], np.fft.fftfreq(shape[1])[None, :, None],
         np.fft.rfftfreq(shape[2])[None, None, :]]
    xx = yy = zz = xy = xz = yz = 0.0
    for o, b in zip(off, vec):
        s = k * (2 - 2 * np.cos(2 * np.pi * (o[0] * f[0] + o[1] * f[1] + o[2] * f[2]))) / (b @ b)
        xx, yy, zz = xx + s * b[0]**2, yy + s * b[1]**2, zz + s * b[2]**2
        xy, xz, yz = xy + s * b[0] * b[1], xz + s * b[0] * b[2], yz + s * b[1] * b[2]
    c0, c1, c2 = yy * zz - yz**2, xz * yz - xy * zz, xy * yz - xz * yy
    det = xx * c0 + xy * c1 + xz * c2
    det[0, 0, 0] = 1.0          # cofactors vanish at q = 0, so that mode is absent
    c1, c2, c5 = c1 / det, c2 / det, (xy * xz - xx * yz) / det
    return [[c0 / det, c1, c2], [c1, (xx * zz - xz**2) / det, c5], [c2, c5, (xx * yy - xy**2) / det]]

def respond(G, f):
    fq = np.fft.rfftn(f, axes=AX)
    uq = np.array([sum(G[i][j] * fq[j] for j in range(3)) for i in range(3)])
    return np.fft.irfftn(uq, s=f.shape[1:], axes=AX)

def evaluate(u, eps, misfit):
    E, grad, vir = 0.0, np.zeros_like(u), np.zeros((3, 3))
    for o, b, m in zip(offs, bonds, misfit):
        w = np.roll(u, tuple(-o), AX) - u + (b + eps @ b)[:, None, None, None]
        r = np.sqrt((w**2).sum(0))
        x, dep = r - d, np.full(r.shape, D0)
        for site, mm in (((0, 0, 0), m[0]), (tuple(-o), m[1])):
            x[site] -= mm
            dep[site] *= ratio
        y = -np.expm1(-alpha * x)
        E += (dep * y**2).sum()
        t = 2 * dep * alpha * y * (1 - y) / r * w
        grad += np.roll(t, tuple(o), AX) - t
        vir += np.outer(t.sum(AX), b)
    return E, grad, vir

def relax(L, eps=Z3, misfit=uniform, u=None):
    G = green((L, L, L), offs, bonds)
    u = np.zeros((3, L, L, L)) if u is None else u.copy()
    for _ in range(500):
        E, g, vir = evaluate(u, eps, misfit)
        if abs(g).max() < 1e-12:
            return E, u, vir
        u -= 0.5 * respond(G, g)
    raise AssertionError('relaxation did not converge')

def perfect(eps):
    r = np.linalg.norm(bonds + bonds @ eps.T, axis=1)
    return (D0 * np.expm1(-alpha * (r - d))**2).sum()

def v_and_h(C, P, n):
    nn = (n[..., :, None] * n[..., None, :]).reshape(-1, 9)
    K = (nn @ C.transpose(1, 3, 0, 2).reshape(9, 9)).reshape(n.shape + (3,))
    p = n @ P.T
    v = np.linalg.solve(K, p[..., None])[..., 0]
    return v, (p * v).sum(-1)

def far_field(C, P, rhat, s=2e-3, nphi=96):
    """returns r^2 u and r^3 W for unit vectors rhat (M,3)"""
    e1 = np.cross(rhat, I3[np.argmin(abs(rhat), axis=1)])
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(rhat, e1)
    ph = 2 * np.pi * np.arange(nphi) / nphi
    z = np.cos(ph)[None, :, None] * e1[:, None] + np.sin(ph)[None, :, None] * e2[:, None]
    out = [v_and_h(C, P, c * rhat[:, None] + np.sqrt(1 - c * c) * z) for c in (-s, 0.0, s)]
    v = [2 * np.pi * o[0].mean(1) for o in out]
    h = [2 * np.pi * o[1].mean(1) for o in out]
    return (v[2] - v[0]) / (2 * s) / (8 * np.pi**2), (h[0] - 2 * h[1] + h[2]) / s**2 / (8 * np.pi**2)

def sphere(m):
    c, w = np.polynomial.legendre.leggauss(m)
    ph = np.pi * (np.arange(2 * m) + 0.3) / m
    s = np.sqrt(1 - c**2)[:, None]
    n = np.stack([s * np.cos(ph), s * np.sin(ph), c[:, None] + 0 * ph], -1).reshape(-1, 3)
    return n, np.repeat(w, 2 * m) / (4 * m)

def mean_h(C, P):
    n, w = sphere(48)
    return w @ v_and_h(C, P, n)[1]

def points(basis, cut):
    m = np.ceil(cut * np.linalg.norm(np.linalg.inv(basis), axis=0)).astype(int)
    n = np.stack(np.meshgrid(*[np.arange(-j, j + 1) for j in m], indexing='ij'), -1).reshape(-1, 3)
    x = n @ basis
    r = np.linalg.norm(x, axis=1)
    return x[(r > 1e-9) & (r < cut)]

def A_reciprocal(C, P, cell):
    Gm = 50 / np.linalg.norm(cell, axis=1).min()
    G = points(2 * np.pi * np.linalg.inv(cell).T, 1.8 * Gm)
    g = np.linalg.norm(G, axis=1)
    total = v_and_h(C, P, G / g[:, None])[1] @ np.exp(-(g / Gm)**6)
    integral = abs(np.linalg.det(cell)) / (2 * np.pi**2) * mean_h(C, P) * Gm**3 * gamma(0.5) / 6
    return -0.5 * (total - integral)

def fit(Ls, Es, powers, V0):
    c = np.linalg.solve(np.array([[(Ls[0] / L)**p for p in powers] for L in Ls]), np.array(Es))
    return c[0], c[1] * V0

# elastic constants: strain energy against long waves
curv = lambda e, h=1e-4: (perfect(h * e) + perfect(-h * e)) / (2 * h * h * Omega)
c11 = 2 * curv(np.diag([1.0, 0, 0]))
c12 = (curv(I3) / 1.5 - c11) / 2
c44 = curv(np.array([[0, 1.0, 0], [1, 0, 0], [0, 0, 0]])) / 2
assert np.allclose([c11, c12, c44], np.array([2, 1, 1]) * k / a, rtol=1e-5)
q = 1e-3 * np.array([0.3, -0.5, 0.81])
Dq = sum(k * (2 - 2 * np.cos(q @ b)) * np.outer(b, b) / d**2 for b in bonds)
Kq = Omega * np.einsum('ijkl,j,l->ik', cubic_C(c11, c12, c44), q, q)
assert abs(Dq - Kq).max() < 1e-4 * abs(Kq).max()
C = cubic_C(2 * k / a, k / a, k / a)
S = np.linalg.pinv(C.reshape(9, 9)).reshape(3, 3, 3, 3)
B = (c11 + 2 * c12) / 3

# circle formula against the differentiated Kelvin tensor
lam, mu = 1.3, 0.8
nu = lam / (2 * (lam + mu))
kelvin = lambda x: ((3 - 4 * nu) * I3 + np.outer(x, x) / (x @ x)) / (16 * np.pi * mu * (1 - nu) * np.sqrt(x @ x))
Pt = rng.normal(size=(3, 3))
Pt = Pt + Pt.T
rh = np.array([1.0, 2.0, -2.0]) / 3
uk = -sum((kelvin(rh + 1e-5 * e) - kelvin(rh - 1e-5 * e)) / 2e-5 @ (Pt @ e) for e in I3)
assert abs(far_field(cubic_C(lam + 2 * mu, lam, mu), Pt, rh[None])[0][0] - uk).max() < 1e-4 * abs(uk).max()

# low-symmetry defect: virial against relaxed energies; symmetric at equilibrium, not at half the relaxed displacements
mis = rng.uniform(0, 0.25, size=(6, 2))
E0, u0, v0 = relax(10, Z3, mis)
et, hs = Pt / abs(Pt).max(), 1e-4
Epm = [relax(10, s * et, mis, u0)[0] - 1000 * perfect(s * et) for s in (hs, -hs)]
slope = (Epm[0] - Epm[1]) / (2 * hs)
assert abs(slope - (v0 * et).sum()) < 1e-5 * abs(v0).max()
asym, vhalf = abs(v0 - v0.T).max(), evaluate(0.5 * u0, Z3, mis)[2]
assert asym < 1e-9 and abs(vhalf - vhalf.T).max() > 1e-7

# cubic solute in growing supercells
sizes = [8, 12, 16, 20, 24, 32]
run = {L: relax(L) for L in sizes}
PL = {L: -np.trace(run[L][2]) / 3 for L in sizes}
P = PL[32]
Pbare = -np.trace(evaluate(np.zeros((3, 8, 8, 8)), Z3, uniform)[2]) / 3
Pratio = (PL[12] - PL[16]) / (PL[24] - PL[32])
assert Pratio > 5.5          # 8 for a 1/V drift, 4 for a 1/L^2 drift

# Kanzaki forces F = Phi u and their first moment
u = run[32][1]
F = np.zeros_like(u)
for o, b in zip(offs, bonds):
    bh = (b / d)[:, None, None, None]
    t = k * ((np.roll(u, tuple(-o), AX) - u) * bh).sum(0) * bh
    F += np.roll(t, tuple(o), AX) - t
F = F.reshape(3, -1).T
n0 = (np.indices((32, 32, 32)).reshape(3, -1).T + 16) % 32 - 16
nmin, best = n0.copy(), np.linalg.norm(n0 @ Afcc, axis=1)
for m in np.ndindex(3, 3, 3):
    c = n0 + 32 * (np.array(m) - 1)
    rc = np.linalg.norm(c @ Afcc, axis=1)
    closer = rc < best - 1e-9
    nmin[closer], best[closer] = c[closer], rc[closer]
FR = (F * (nmin @ Afcc)).sum(1) / 3
Pk = FR.sum()
assert abs(Pk / P - 1) < 3e-3
miss = [P - FR @ np.cos(np.pi / 2 * np.clip((best - Rc) / (0.5 * Rc), 0, 1))**2 for Rc in (3.5 * d, 7 * d)]
tail = np.log2(miss[0] / miss[1])
assert abs(tail - 3) < 0.6
P1 = FR[best < 1.1 * d].sum()

# far field: lattice response to the forces within 4.1 d, extrapolated in 1/V
core = best < 4.1 * d
Pc = FR[core].sum()
steps = {'110': (np.array([0, 0, 1]), 7), '100': (np.array([-1, 1, 1]), 5), '111': (np.array([1, 1, 1]), 3)}
vals = {}
for L in (96, 128):
    f = np.zeros((3, L, L, L))
    idx = nmin[core] % L
    f[:, idx[:, 0], idx[:, 1], idx[:, 2]] = F[core].T
    uu = respond(green((L, L, L), offs, bonds), f)
    for key, (st, m) in steps.items():
        for j in (1, 2):
            vals[L, key, j] = uu[(slice(None),) + tuple(j * m * st % L)].copy()
amp = {}
for key, (st, m) in steps.items():
    e = st @ Afcc
    ln = np.linalg.norm(e)
    lat = [(128**3 * vals[128, key, j] - 96**3 * vals[96, key, j]) / (128**3 - 96**3) @ e / ln * (j * m * ln)**2
           for j in (1, 2)]
    amp[key] = lat + [far_field(C, Pc * I3, e[None] / ln)[0][0] @ e / ln, m * ln]
scale = max(abs(x[2]) for x in amp.values())
near, far = (max(abs(x[j] - x[2]) for x in amp.values()) / scale for j in (0, 1))
assert far < 0.05 and near > 2.5 * far
n, w = sphere(16)
us, Ws = far_field(C, P * I3, n)
hm = mean_h(C, P * I3)
flux = 4 * np.pi * w @ (us * n).sum(1)
assert abs(flux / (hm / P) - 1) < 1e-4 and abs(w @ Ws) < 1e-4 * abs(Ws).max()

# image coefficient: reciprocal sum, real sum, relaxed supercells
Arec = A_reciprocal(C, P * I3, Afcc)
Rm = 6 * np.sqrt(2)
R, cnt = np.unique(np.sort(abs(points(Aint, 1.8 * Rm)), axis=1), axis=0, return_counts=True)
r = np.linalg.norm(R, axis=1)
Wsum = 0.5 * abs(np.linalg.det(Aint)) * (cnt * far_field(C, P * I3, R / r[:, None])[1] / r**3) @ np.exp(-(r / Rm)**6)
assert abs((hm / 2 + Wsum) / Arec - 1) < 1e-3
Einf, Afit = fit(sizes[1:], [run[L][0] for L in sizes[1:]], [0, 3, 5, 6, 7], Omega * 12**3)
Abare = Arec * (Pbare / P)**2
assert abs(Afit / Arec - 1) < 1e-2 and abs(Afit / Abare - 1) > 0.1
assert abs(run[12][0] - Arec / (Omega * 12**3) - Einf) < 0.25 * abs(run[12][0] - Einf)

def harmonic_A(off, vec, forces, mult, vol):
    Es, Ls = [], [12, 16, 24, 32]
    for L in Ls:
        f = np.zeros((3, L, L, mult * L))
        for site, val in forces:
            f[(slice(None),) + tuple(site)] += val
        Es.append(-0.5 * (f * respond(green(f.shape[1:], off, vec), f)).sum())
    return fit(Ls, Es, [0, 3, 5, 7], vol * mult * 12**3)[1]

osc = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0], [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1]])
f0 = 0.01
Aiso = harmonic_A(osc, osc * a, [(s * o, s * f0 * o) for o in osc[:3] for s in (1, -1)], 1, a**3)
Aiso_th = (2 * f0 * a)**2 / (2 * 3 * k / a)
assert abs(Aiso / Aiso_th - 1) < 1e-3
b = bonds[2]
pair, Pb = [((0, 0, 0), -f0 * b / d), ((0, 0, 1), f0 * b / d)], f0 * np.outer(b, b) / d
Ab = [(harmonic_A(offs, bonds, pair, m, Omega), A_reciprocal(C, Pb, np.diag([1, 1, m]) @ Afcc)) for m in (1, 2)]
for x, y in Ab:
    assert abs(x - y) < 1e-3 * mean_h(C, Pb)
assert abs(Ab[0][0] - Ab[1][0]) > 1e-2 * mean_h(C, Pb)

# stress-free cell by a secant search on the hydrostatic strain
V16 = Omega * 16**3
ea, sa, eb = 0.0, np.trace(run[16][2]), 1e-4
for _ in range(3):
    sb = np.trace(relax(16, eb * I3, uniform, run[16][1])[2])
    ea, sa, eb = eb, sb, eb - sb * (eb - ea) / (sb - sa)
dE, dV = relax(16, eb * I3, uniform, run[16][1])[0] - run[16][0], V16 * ((1 + eb)**3 - 1)
Skk = np.einsum('iikk', S)
assert abs(dE / (-PL[16]**2 * Skk / (2 * V16)) - 1) < 1e-2 and abs(dV / (PL[16] * Skk) - 1) < 1e-2
Afree = Arec - P**2 * Skk / 2

print(f'a = {a} bohr, D = {D0} Ha, alpha = {alpha} 1/bohr, depth ratio = {ratio}, misfit = {delta} bohr')
print(f'd = {d:.4f} bohr, k = {k:.4f} Ha/bohr^2, Omega = {Omega:.2f} bohr^3')
print(f'C11, C12, C44, B = {c11:.6f}, {c12:.6f}, {c44:.6f}, {B:.6f} Ha/bohr^3 (B = {B * GPa:.1f} GPa)')
print(f'low symmetry, L=10: dE/dh = {slope:.7f} Ha, virial:e = {(v0 * et).sum():.7f} Ha')
print(f'virial asymmetry |v_ij - v_ji|: relaxed {asym:.1e} Ha, half relaxed {abs(vhalf - vhalf.T).max():.1e} Ha')
print(f'first shell: radial u = {u[:, 0, 0, 1] @ b / d:.5f} bohr, Kanzaki force = {P1 / (4 * d):.6f} Ha/bohr')
print(f'P bare = {Pbare:.5f} Ha, P first shell = {P1:.5f} Ha, P within 4.1 d = {Pc:.5f} Ha')
print(f'L=32: P virial = {P:.5f} Ha ({P * meV / 1e3:.3f} eV), P Kanzaki moment = {Pk:.5f} Ha')
print(f'missing moment at Rc = 3.5 d, 7 d: {miss[0]:.3e}, {miss[1]:.3e} Ha, exponent {tail:.2f}')
print(f'(P12-P16)/(P24-P32) = {Pratio:.2f}')
for key, x in amp.items():
    print(f'[{key}] r^2 u_r: lattice {x[0]:.4f} (r={x[3]:.1f} bohr), {x[1]:.4f} (2r), continuum {x[2]:.4f} bohr^3')
print(f'largest far-field deviation: near {near:.4f}, far {far:.4f} (relative)')
print(f'flux of u = {flux:.3f} bohr^3, tr(S:P) = {P * Skk:.3f} bohr^3 = {P * Skk / Omega:.4f} Omega')
print(f'<h>/2 = {hm / 2:.5f}, (V/2) sum W = {Wsum:.5f}, A real = {hm / 2 + Wsum:.5f} Ha bohr^3')
print(f'A reciprocal = {Arec:.5f}, A fit = {Afit:.5f}, A bare = {Abare:.5f} Ha bohr^3')
print(f'P:S:P/2 = {P**2 * Skk / 2:.5f}, A stress-free = {Afree:.5f} Ha bohr^3')
print(f'E_inf = {Einf:.9f} Ha ({Einf * meV:.3f} meV)')
for L in sizes:
    V = Omega * L**3
    print(f'L={L} V={V:.0f} bohr^3 P={PL[L]:.6f} E={run[L][0]:.9f} raw={run[L][0] - Einf:.3e} '
          f'corrected={run[L][0] - Arec / V - Einf:.2e} Ha')
print(f'L=8: A/V = {Arec / (Omega * 512):.4e} Ha = {Arec / (Omega * 512) * meV:.3f} meV')
print(f'L=16 zero stress: strain {eb:.4e}, dE = {dE:.4e} Ha, formula {-PL[16]**2 * Skk / (2 * V16):.4e} Ha')
print(f'L=16 zero stress: dV = {dV:.3f} bohr^3, formula {PL[16] * Skk:.3f} bohr^3')
print(f'fixed forces f = {f0} Ha/bohr; isotropic sc: A lattice {Aiso:.5f}, formula {Aiso_th:.5f} Ha bohr^3')
print(f'fcc bond dipole LxLxL: A lattice {Ab[0][0]:.5f}, formula {Ab[0][1]:.5f} Ha bohr^3')
print(f'fcc bond dipole LxLx2L: A lattice {Ab[1][0]:.5f}, formula {Ab[1][1]:.5f} Ha bohr^3')
print('no test failed')
```

Output:

```
a = 7.0 bohr, D = 0.01 Ha, alpha = 1.0 1/bohr, depth ratio = 1.5, misfit = 0.25 bohr
d = 4.9497 bohr, k = 0.0200 Ha/bohr^2, Omega = 85.75 bohr^3
C11, C12, C44, B = 0.005714, 0.002857, 0.002857, 0.003810 Ha/bohr^3 (B = 112.1 GPa)
low symmetry, L=10: dE/dh = -0.1069653 Ha, virial:e = -0.1069652 Ha
virial asymmetry |v_ij - v_ji|: relaxed 1.8e-14 Ha, half relaxed 9.3e-06 Ha
first shell: radial u = 0.09832 bohr, Kanzaki force = 0.008107 Ha/bohr
P bare = 0.21662 Ha, P first shell = 0.16051 Ha, P within 4.1 d = 0.16713 Ha
L=32: P virial = 0.16753 Ha (4.559 eV), P Kanzaki moment = 0.16752 Ha
missing moment at Rc = 3.5 d, 7 d: 3.591e-04, 4.775e-05 Ha, exponent 2.91
(P12-P16)/(P24-P32) = 8.22
[110] r^2 u_r: lattice 2.7182 (r=34.6 bohr), 2.6062 (2r), continuum 2.5762 bohr^3
[100] r^2 u_r: lattice 0.3967 (r=35.0 bohr), 0.4052 (2r), continuum 0.4110 bohr^3
[111] r^2 u_r: lattice 3.4671 (r=36.4 bohr), 3.5843 (2r), continuum 3.6241 bohr^3
largest far-field deviation: near 0.0433, far 0.0110 (relative)
flux of u = 25.144 bohr^3, tr(S:P) = 43.977 bohr^3 = 0.5128 Omega
<h>/2 = 2.10618, (V/2) sum W = 0.70562, A real = 2.81180 Ha bohr^3
A reciprocal = 2.81178, A fit = 2.81108, A bare = 4.70098 Ha bohr^3
P:S:P/2 = 3.68368, A stress-free = -0.87190 Ha bohr^3
E_inf = 0.008290696 Ha (225.601 meV)
L=8 V=43904 bohr^3 P=0.168123 E=0.008359047 raw=6.835e-05 corrected=4.31e-06 Ha
L=12 V=148176 bohr^3 P=0.167692 E=0.008310148 raw=1.945e-05 corrected=4.76e-07 Ha
L=16 V=351232 bohr^3 P=0.167592 E=0.008298808 raw=8.112e-06 corrected=1.07e-07 Ha
L=20 V=686000 bohr^3 P=0.167557 E=0.008294829 raw=4.133e-06 corrected=3.41e-08 Ha
L=24 V=1185408 bohr^3 P=0.167542 E=0.008293081 raw=2.385e-06 corrected=1.35e-08 Ha
L=32 V=2809856 bohr^3 P=0.167530 E=0.008291700 raw=1.004e-06 corrected=3.09e-09 Ha
L=8: A/V = 6.4044e-05 Ha = 1.743 meV
L=16 zero stress: strain 4.1731e-05, dE = -1.0489e-05 Ha, formula -1.0496e-05 Ha
L=16 zero stress: dV = 43.973 bohr^3, formula 43.993 bohr^3
fixed forces f = 0.01 Ha/bohr; isotropic sc: A lattice 1.14330, formula 1.14333 Ha bohr^3
fcc bond dipole LxLxL: A lattice 0.10719, formula 0.10719 Ha bohr^3
fcc bond dipole LxLx2L: A lattice -0.05473, formula -0.05471 Ha bohr^3
no test failed
```
